**Generalised Bloch theorem for spin spirals: a three-layer ring**

**1. Model and conventions**

Model system: a metallic helix of the kind meant by "MnAu₂ helix", reduced to one orbital per magnetic layer. All parameters below are assumed, so the results are the model's, not those of MnAu₂.

- Layers n = 0, 1, 2, closed to a ring. Layer 3 is layer 0.
- Electrons are independent and hop between neighbouring layers with amplitude −t, spin conserved, t > 0.
- Each layer carries a fixed exchange field of strength Δ > 0 along the unit vector
 mₙ = (sin θ cos qn, sin θ sin qn, cos θ).
- θ is the cone angle and q the turning angle per layer. The cone axis is z in spin space.
- No spin-orbit coupling until section 8.

Schrödinger equation for the spinor ψₙ = (ψₙ↑, ψₙ↓):

 ε ψₙ = −t(ψₙ₋₁ + ψₙ₊₁) − Δ (mₙ·σ) ψₙ

Ring closure of the moments requires 3q = 2π × integer. Take q = 2π/3. Three layers is the smallest ring that tells q from −q: with one or two layers q is 0 or π modulo 2π, and −q then gives the same moments.

Spin rotation by φ about z: U(φ) = exp(−iφσz/2) = diag(e^(−iφ/2), e^(iφ/2)). It turns vectors by +φ:

 U(φ)(m·σ)U(φ)† = m′·σ, where m′ is m turned by φ about z.

**2. General statement**

Crystal with lattice vectors R and spinor Hamiltonian

 H = −ħ²∇²/2mₑ + V(r) − b(r) m_R·σ, for r in cell R.

V and b are real and lattice-periodic. m_R has cone angle θ and azimuth q·R, where q is now a wave vector.

Define the generalised translation (G_R ψ)(r) = U(q·R) ψ(r − R).

- The shift leaves the kinetic term, V and b unchanged. It carries the direction m_(R′−R) into cell R′.
- U(q·R) turns that direction by q·R, which restores m_R′. Hence G_R H = H G_R.
- Rotation angles about one axis add, so G_R G_R′ = G_(R+R′). The G_R are commuting unitary operators, and their joint eigenvalues can be written e^(−ik·R).

From G_R ψ = e^(−ik·R) ψ:

 ψ↑(r) = e^(i(k−q/2)·R) ψ↑(r − R)
 ψ↓(r) = e^(i(k+q/2)·R) ψ↓(r − R)

Therefore

 ψ(r) = (e^(i(k−q/2)·r) u↑(r), e^(i(k+q/2)·r) u↓(r)), with u↑ and u↓ lattice-periodic.

Two consequences for the levels:

(a) Reversal of q. Complex conjugation leaves the spin-independent part of H unchanged and changes the sign of σy. This turns the azimuth q·R into −q·R, so H(q)* = H(−q). If ψ has label k at q, then ψ* has label −k at −q with the same energy:

 ε(k; −q) = ε(−k; q).

The set of levels is the same for q and −q, and so is the sum E of the occupied levels at fixed electron number. Inversion symmetry of the crystal was not used.

(b) Direction of the axis. A uniform spin rotation W turns every m_R alike and leaves the rest of H unchanged. WHW† has the levels of H, so E does not depend on how the cone axis points relative to the lattice.

**3. The symmetry on the ring**

Here (Gψ)ₙ = U(2π/3) ψₙ₋₁, and GH = HG. The shift without the spin rotation fails to commute with H when sin θ ≠ 0, because it replaces mₙ by mₙ₋₁.

Three steps go once round the ring, and the spin turns by 2π:

 G³ = U(2π) = −1.

With eigenvalue e^(−ik) of G this gives e^(−3ik) = −1, so

 k = π/3, −π/3, π.

The component phases k ∓ q/2 are then multiples of 2π/3, so each spinor component is single-valued on the ring.

**4. From six equations to two**

Insert ψₙ = (e^(i(k−q/2)n) a, e^(i(k+q/2)n) b). The layer index drops out:

 h(k) = [ −2t cos(k − q/2) − Δ cos θ , −Δ sin θ ]
    [ −Δ sin θ , −2t cos(k + q/2) + Δ cos θ ]

Abbreviate

 A = −2t cos k cos(q/2)
 g = 2t sin k sin(q/2) + Δ cos θ
 S = √(g² + Δ² sin²θ)

Then h = A − gσz − Δ sin θ σx, and

 ε±(k) = A ± S.

For sin θ ≠ 0 the lower state is (a, b) ∝ (S + g, Δ sin θ). Its spin in layer 0 points along (Δ sin θ, 0, g)/S. In layer n the same vector is turned by qn.

The 6 × 6 problem has become three 2 × 2 problems. The same h(k) holds on an infinite chain for every real q, including turns that never close.

Labels: q + 2π describes the same moments as q. In h it is equivalent to k → k + π, so the levels are renamed and their set stays the same.

**5. Closed-form levels of the ring**

With q = 2π/3:

 k = π: ε = t ± Δ
 k = π/3: ε = −t/2 ± s₊
 k = −π/3: ε = −t/2 ± s₋
 s± = √(Δ² + 9t²/4 ± 3tΔ cos θ)

Assumed parameters: t = 0.5 eV, Δ = 1.0 eV, cone angle θ = π/3. Levels in eV:

| k | lower, q = 2π/3 | upper, q = 2π/3 | lower, q = −2π/3 | upper, q = −2π/3 |
|---|---|---|---|---|
| π/3 | -1.771 | 1.271 | -1.151 | 0.651 |
| −π/3 | -1.151 | 0.651 | -1.771 | 1.271 |
| π | -0.500 | 1.500 | -0.500 | 1.500 |

Reversing q exchanges the rows k = π/3 and k = −π/3. The six energies as a set stay put, as (a) demands. At fixed q the two rows differ: for a cone with cos θ ≠ 0 the band is not even in k, yet E is even in q.

Diagonalising the full 6 × 6 matrix gives the same six numbers for q, for −q, and for the cone axis turned from z to x.

**6. Energy of the flat spiral against the ferromagnet**

Set θ = π/2. Then s₊ = s₋ = s = √(Δ² + 9t²/4). The ferromagnet, q = 0, has levels −2t ± Δ once and t ± Δ twice.

*One electron on the ring*

 E(spiral) = −t/2 − s = -1.500 eV
 E(ferro) = −2t − Δ = -2.000 eV

Since s < Δ + 3t/2, the ferromagnet is lower for all t, Δ > 0.

*Three electrons, one per layer*

For Δ > 3t/2 the three lowest ferromagnetic levels all have spin along the field:

 E(ferro) = (−2t − Δ) + 2(t − Δ) = −3Δ = -3.000 eV

In the spiral the three lower levels, one for each k, are filled:

 E(spiral) = (t − Δ) + 2(−t/2 − s) = −Δ − 2s = -3.500 eV

Since s > Δ, the spiral is lower. The filling decides the sign of the energy difference.

*Moment.* By the Hellmann–Feynman theorem the summed spin projection on the local directions mₙ is −∂E/∂Δ. Per layer, in units where one fully aligned electron counts 1:

 M = (1 + 2Δ/s)/3 = 0.867

The ferromagnet with three electrons has M = 1. Turning the moments mixes the two local spin directions and reduces M.

**7. Any turning angle: the infinite chain**

Keep θ = π/2, one electron per layer, and take Δ ≥ 2t. Then A² ≤ 4t² ≤ Δ² ≤ S², so ε₋ ≤ 0 ≤ ε₊ and the lower band is filled. The term A averages to zero over k. The energy per layer is

 E(q) = −(1/2π) ∫₀^2π √(Δ² + 4t² sin²k sin²(q/2)) dk
   = −(2Δ/π) 𝓔(−4t² sin²(q/2)/Δ²)

𝓔(m) = ∫₀^(π/2) √(1 − m sin²x) dx is the complete elliptic integral of the second kind with parameter m.

- q enters through sin²(q/2), so E(q) = E(−q) = E(q + 2π).
- The integrand grows with sin²(q/2), so E falls from q = 0 to q = π. At this filling the minimum of the model is the antiparallel arrangement.

For an assumed turn of q = 1 rad per layer, which no finite ring closes because π is irrational, E(q) = −1.055 eV per layer. The ferromagnet has −Δ = -1.000 eV. One layer and a 2 × 2 matrix suffice for both.

**8. Why spin-orbit coupling must be absent**

Give the hop from layer n to n + 1 a spin-dependent phase, −t exp(iασz), and the reverse hop its Hermitian conjugate. This is a spin-orbit term: it respects time reversal and ties the spin axis z to the direction of hopping.

*Cone axis along z.* exp(iασz) commutes with U, so G still commutes with H and the spinor form survives. In h(k), however, q/2 is replaced by q/2 + α in both cosines. Complex conjugation now also reverses α, and the proof of (a) fails.

For the flat spiral on the ring with three electrons:

 E(±2π/3) = −Δ − 2√(Δ² + 3t² sin²(π/3 ± α))

With an assumed α = 0.1:

 E(2π/3) = −3.548 eV
 E(−2π/3) = −3.445 eV

The two senses of rotation differ by 0.103 eV. At α = 0 both formulas return −Δ − 2s.

*Cone axis along x.* The required rotation is Uₓ(φ) = exp(−iφσx/2), and

 Uₓ(φ) σz Uₓ(φ)† = cos φ σz − sin φ σy.

For φ = 2π/3 and sin α ≠ 0 the hopping term changes, so the generalised translation about x no longer commutes with H. The theorem itself is lost for this axis, and with it the reduction to a single layer.

**9. Model against theorem**

- Commuting operator: shift by one layer with spin rotation by q about the cone axis. On the ring GH = HG and G³ = −1.
- Spinor form: phases k − q/2 for spin up and k + q/2 for spin down. The periodic parts u↑, u↓ reduce to the two constants a, b.
- Reversal of q: ε(k; −q) = ε(−k; q), seen as the exchange of two rows in the table.
- Axis direction: the same six levels for the axis along z and along x.
- Premises used: fixed exchange field of constant cone angle, real spin-independent part of H, no spin-orbit coupling.